First-Order Central-Cell Shifts of a Hydrogenic Donor

Consider one electron bound to a singly charged donor in a crystal with a single, non-degenerate conduction-band minimum at Γ. The band is isotropic, with mass μ in units of the free-electron mass, and the static dielectric constant is ε. The envelope function ψ(r) is normalized to one, and energies are counted from the band edge. Lengths are measured in the effective Bohr radius a* and energies in the effective hartree Ha*,

a* = (ε/μ) a₀,  Ha* = (μ/ε²) Ha = 2 Ry*.

In these units the Hamiltonian without a core correction is

H₀ = −∇²/2 − 1/r.  (1)

Inside the donor's own cell the screened Coulomb law fails: the ion core differs from the host atom, and screening is incomplete. Let v(r) be the spin-independent, short-range potential that must be added to the envelope equation there. Since ψ varies slowly over a core much smaller than a*,

∫ v |ψ|² d³r ≈ |ψ(0)|² ∫ v d³r.

At first order, therefore, v can be replaced by a contact potential

v(r) → −W δ(r),  W = −∫ v d³r,  (2)

where W is an energy times a volume, positive for an attractive core. The statement to be shown is

ΔE(nlm) = −W/(π n³ a*³) for l = 0, and 0 for l ≥ 1.  (3)

The levels of H₀ are degenerate, so the first-order shifts are the eigenvalues of the perturbation matrix within one shell. For any orthonormal basis ψ_a of the n² orbital states of shell n, this matrix is

V_ab = −W ψ_a*(0) ψ_b(0).  (4)

It is a product of a column and a row, so it has rank one. One combination of states moves, and the other n² − 1 do not. To identify it, write ψ = [u(r)/r] Y_lm, where

u″ = [l(l+1)/r² − 2/r − 2E] u.  (5)

Near the origin the centrifugal term dominates if l ≥ 1, and the regular solution behaves as u ∝ r^(l+1). Hence ψ ∝ r^l, which vanishes at r = 0 for p, d and all higher l. The state that moves is ns, by −W|ψ_ns(0)|². Physically, the centrifugal barrier keeps the other states away from the core.

The density |ψ_ns(0)|² follows from two identities. For l = 0 equation (5) is u″ = 2(V − E)u with V = −1/r. Multiplying by 2u′ gives

(u′²)′ = 2(V − E)(u²)′.

Integrate from 0 to ∞. The left side gives −u′(0)², because u′ vanishes at infinity. On the right, integrate by parts. The boundary term 2(V − E)u² vanishes at both ends, since u² ∝ r² at the origin, and V′ = 1/r² remains:

u′(0)² = 2 ⟨r⁻²⟩.  (6)

To find ⟨r⁻²⟩, treat l as a continuous positive parameter in (5). Put E = −1/(2ν²) and u = e^(−r/ν) Σ c_k r^(k+l+1). Equating powers of r gives

k(k+2l+1) c_k = 2[(k+l)/ν − 1] c_(k−1).

A decaying solution requires the series to end. If c with index n_r is the last nonzero coefficient, the bracket must vanish at k = n_r + 1, so ν = n_r + l + 1. This holds for non-integer l too. The derivative of an eigenvalue with respect to a parameter is the expectation value of the derivative of the Hamiltonian. The radial Hamiltonian contains l(l+1)/(2r²), so at fixed n_r

(l + ½) ⟨r⁻²⟩ = dE/dl = 1/(n_r + l + 1)³ = 1/n³.  (7)

Letting l → 0 gives ⟨r⁻²⟩ = 2/n³, and (6) gives u′(0)² = 4/n³. Since u/r → u′(0) at the origin and |Y₀₀|² = 1/(4π),

|ψ_ns(0)|² = u′(0)²/(4π) = 1/(π n³).  (8)

Restoring the length unit gives (3). The factor n⁻³ thus comes from the probability density at the nucleus. It is not an inverse orbit volume: the orbit radius grows as n², so its volume grows as n⁶.

A real core has a finite radius b. Take a square well of depth U, for which W = (4π/3)Ub³, and keep b in units of a*. For an s state write u = A(r − r² + c r³ + …), with A = u′(0). Equation (5) then requires, at order r,

6c = 2 + 1/n²,  so c = 1/3 + 1/(6n²).

Squaring u/r gives the density near the core,

|ψ(r)|²/|ψ(0)|² = 1 − 2r + [5/3 + 1/(3n²)] r² + …  (9)

Over a uniform sphere the averages are ⟨r⟩ = 3b/4 and ⟨r²⟩ = 3b²/5. The first correction to the s shift is therefore the factor 1 − 3b/2, which is independent of n. It changes the apparent strength W but not the n⁻³ ratios; these are first disturbed at order b².

For l ≥ 1 the zero in (3) becomes a small number. Let u_nl ≈ C_l r^(l+1) near the origin and define

A_l = d/dr + l/r − 1/l.

With h_l the radial Hamiltonian, direct multiplication gives

A_l†A_l = 2h_l + 1/l²,  A_l A_l† = 2h_(l−1) + 1/l².  (10)

So A_l u_nl is an eigenfunction of h_(l−1) with the same energy, and its squared norm is 2E + 1/l² = 1/l² − 1/n². Near the origin A_l u_nl ≈ (2l+1) C_l r^l, the term −1/l being of higher order. Comparing with the normalized function u_n,l−1,

C_l² = C_(l−1)² (n² − l²)/[l² n² (2l+1)²],  C₀² = 4/n³.  (11)

The first-order well shift is −U C_l² b^(2l+3)/(2l+3) at leading order in b. Dividing by the s shift of the same shell gives

p/s = (n² − 1) b²/(15 n²),
d/s = (n² − 1)(n² − 4) b⁴/(2100 n⁴).  (12)

The p and d shifts thus vanish as the core shrinks at fixed W. Nor must the core be centred on the Coulomb charge. For a Gaussian core of standard deviation 0.02 a*, displaced from the Coulomb centre by (0.01, 0.02, −0.01) a*, diagonalization in the n = 2 shell moves three levels by about 10⁻⁴ of the shift of the fourth.

The word "weak" needs a condition, because a delta function in three dimensions has no finite second-order energy. The square well shows why. Inside a small core the Coulomb term and E change the shape of u only by relative amounts of order b and b². Dropping them gives u ∝ sin(kr) with k² = 2U. Define κ = kb. Outside, but still close to the core, dropping them again gives u ∝ r + s. Matching u/u′ at r = b gives

b + s = tan κ / k,  so s = b (tan κ/κ − 1).  (13)

To turn s into an energy, let u₀ be the unperturbed function with energy E₀ and u the perturbed one with energy E. Outside the core both obey (5) with the same potential, so

(u u₀′ − u′ u₀)′ = 2(E − E₀) u u₀.

Integrate from b to infinity. The overlap integral is 1 at leading order if s ≪ 1. At the lower limit u₀ ≈ Ar and u ≈ A(r + s), so the bracket there is A²s. Hence −A²s = 2ΔE, and with A² = 4/n³

ΔE = −2s/n³.  (14)

For small κ, tan κ/κ − 1 = κ²/3 + 2κ⁴/15 + …, so s ≈ κ²b/3 = 2Ub³/3, and (14) returns −W/(πn³). For a larger κ the first-order shift is multiplied by

3(tan κ/κ − 1)/κ² = 1 + 2κ²/5 + …  (15)

In terms of W, κ² = 2Ub² = 3W/(2πb). If b → 0 at fixed W, the second-order term 2κ²/5 = 3W/(5πb) grows without limit, and at κ = π/2 the well is on the verge of binding an electron by itself. The contact form is a first-order shorthand for a core with b ≪ a* and κ² ≪ 1. As long as s ≪ 1, however, the n⁻³ law outlives first order: s in (14) does not depend on n. It fails as κ approaches π/2. For b = 0.01 the exact ratio 8ΔE(2s)/ΔE(1s) is 0.99 at κ = 1 but 0.72 at κ = 1.5, where s = 0.084 and (14) underestimates the 1s shift about threefold.

For an example take round parameters in the rough regime of a shallow donor in GaN: μ = 0.20, ε = 10, U = 1 eV and b = 0.25 nm. The depth and radius are chosen for illustration and belong to no particular donor. Then a* = 2.646 nm, Ry* = 27.21 meV, and

W = (4π/3)(1 eV)(0.25 nm)³ = 0.06545 eV nm³,
ΔE(1s) = −0.06545 eV nm³/[π (2.646 nm)³] = −1.125 meV.

This is 4.1 per cent of Ry*. The 2s shift is one eighth of it, −0.141 meV, and the 3s shift one twenty-seventh, −0.042 meV. The 1s binding energy rises to 28.34 meV. Since 2p does not move, the 1s–2p transition energy rises by the full 1s shift, from 20.41 to 21.53 meV.

The full solution for the same well plus the Coulomb field, still with a parabolic band, gives −1.191 meV for 1s, 6 per cent larger in magnitude than the contact value. That agreement hides a partial cancellation. The finite radius, b/a* = 0.0945, lowers the first-order magnitude to 0.977 meV, while the response of the wave function raises it again by 22 per cent. With κ² = 0.328, the small-core factor (15) is 1.151 and accounts for most of this rise.

The n⁻³ law holds better than the absolute strength. The full-model values of n³|ΔE| are 1.191, 1.168, 1.161 and 1.158 meV for n = 1 to 4, a spread of about 3 per cent. Most of that spread is described by a constant quantum defect δ in E = −1/[2(n − δ)²], whose expansion is

n³|ΔE| = δ + 3δ²/(2n) + …

Dividing the printed values by Ha* = 54.42 meV and solving for δ gives 0.0212 for n = 1 and 0.0211 for n = 4. The full 2p shift is −6.0×10⁻⁵ meV and the 3d shift −7.5×10⁻¹⁰ meV, negligible here, as (12) leads one to expect.

Whether such a shift can be recognized in a real crystal depends on what the model omits. One omission is band nonparabolicity. In a two-band estimate E(1 + E/E_g) = T, where T is the parabolic kinetic energy, so E ≈ T − T²/E_g. On an eigenstate T acts as E + 1/r. With ⟨1/r⟩ = 1/n², found by differentiating −Z²/(2n²) with respect to the nuclear charge Z, and with (7),

⟨T²⟩ = E² + 2E⟨1/r⟩ + ⟨r⁻²⟩ = 1/[n³(l+½)] − 3/(4n⁴).  (16)

For a gap of 3.4 eV the shifts are −1.09 meV for 1s, −0.18 meV for 2s and −0.03 meV for 2p. The expansion in T/E_g converges slowly for s states; solving with the full two-band dispersion gives −0.98, −0.16 and −0.03 meV. This dispersion omits the free-electron term; keeping it, E = μT + E′ with E′(1 + E′/E_g) = (1 − μ)T, gives −0.59 meV for 1s and −0.10 meV for 2s. In every version the 1s value is of the same order as the central-cell shift. Nonparabolicity also changes that shift itself, because momenta of order 1/b carry T ≈ 3 eV, close to E_g: the same 1 eV well moves 1s by −2.45 meV with the first dispersion and −1.77 meV with the second, instead of −1.19 meV, while the 2s/1s ratio stays at 0.123. Unlike a contact term, this correction also moves p states.

The coupling to polar optical phonons is another omission. With phonon energy ħω as energy unit, √(ħ/mω) as length unit and m the band mass, the second-order energy of a free electron of momentum p, for the Fröhlich coupling constant α, is

Σ(p) = −(√2 α/2π) ∫₀^∞ dk ∫₋₁¹ dx /(1 + k²/2 − pkx).

Expanding to p² gives the integrand p²k²x²/(1 + k²/2)³; the term linear in p vanishes by symmetry. The x integral is 2/3 and the k integral √2π/8, so the p² term is −αp²/12. The kinetic energy p²/2 is multiplied by 1 − α/6, and the mass grows by the fraction α/6 at lowest order. The coupling constant is α = (1/ε_∞ − 1/ε)√(μ Ry/ħω), where ε_∞ is the high-frequency dielectric constant. Taking ħω = 90 meV and ε_∞ = 5 gives α = 0.55, so the 1s binding changes by (0.55/6) × 27.21 = 2.5 meV. If μ is already the polaron mass, this part is included. The estimate assumes Ry* ≪ ħω, which is only roughly met.

These numbers limit the use of (3). An absolute binding energy cannot by itself reveal a central-cell shift of 1 meV, because the host baseline is uncertain by as much. Two donor species in the same host are a better comparison: the additive host shifts cancel, and for weak cores in a parabolic band the difference of their 1s energies is −(W₁ − W₂)/(πa*³). It should fall to about one eighth for 2s and nearly disappear for 2p. For differences of a few meV the first-order magnitude fails while the ratio roughly survives: wells of 2.5 and 1 eV with the radius above differ by −3.2 meV in the full model, against −1.7 meV from the contact form, and the 2s/1s ratio is 0.115. The host corrections still rescale the magnitude: the same difference becomes −4.5 meV with the mass raised by α/6, and −25 or −8.0 meV with the two nonparabolic dispersions, while the ratio stays between 0.09 and 0.115. The ratio is the robust signature; a value of W₁ − W₂ read from the difference is only an effective one.

The 2s–2p splitting of 0.141 meV is more fragile still. If the inverse mass along one axis differs by 10 per cent, an assumed value, 2p itself splits. In momentum space the m = 0 state has angular weight cos²θ, so the axial share of its kinetic energy is (1/5)/(1/3) = 3/5. For m = ±1 the weight is sin²θ and the share (2/15)/(2/3) = 1/5. The kinetic energy of the n = 2 shell is Ry*/4, so the splitting is

0.10 × (3/5 − 1/5) × 27.21/4 = 0.27 meV,

about twice the contact splitting. This is first order in the anisotropy; solving the anisotropic problem gives 0.25 meV if the axial inverse mass is 10 per cent larger and 0.30 meV if it is 10 per cent smaller.

Compensation adds electric fields. Acceptors at density N_A take electrons from as many donors, leaving about 2N_A charged centres at low temperature. For N_A = 10¹⁶ cm⁻³, one charge at the radius of the mean volume per centre produces about 2.8 kV/cm. A field F along z couples 2s to 2p₀. With u₂s = r(1 − r/2)e^(−r/2)/√2 and u₂p = r²e^(−r/2)/(2√6), the radial integral of r is (24 − 60)/(4√3) = −3√3. The angular factor is 1/√3, so the coupling has magnitude 3ea*F, here 2.2 meV. This far exceeds 0.141 meV. In a two-level picture with such strong coupling the states become nearly equal mixtures of 2s and 2p₀, each with half the 2s density at the core, and by (4) each takes half the contact shift. That picture needs the n = 2 shell to stay bound. The saddle of −1/r − Fz lies at −2√F and reaches −1/(2n²) at F = 1/(16n⁴), which for n = 2 is 0.8 kV/cm in units of Ha*/(ea*) = 206 kV/cm. A uniform field of 2.8 kV/cm is beyond this: the two states become resonances with widths of about 1.4 and 0.6 meV, far above the contact splitting. Nor is the field of a charge 23 nm away uniform over a 2s orbit of mean radius 16 nm, so these figures indicate scale only. If strong mixing is defined by 2 × 3ea*F = |ΔE(2s)|, it starts at 0.089 kV/cm, a field that this estimate assigns to 1.2×10¹⁴ charged centres per cm³. For randomly placed, uncorrelated charges the median field is about twice the one-charge value, which lowers this density to about 4×10¹³ cm⁻³. Resolving the contact splitting would need material well below that density.

The carrier density responds to the 1s shift. Let N_D be the donor density, n_c the carrier density, N_c the effective density of band states and B the binding energy. For one spin-degenerate 1s level and a non-degenerate electron gas, charge balance is

n_c + N_A = N_D/[1 + 2(n_c/N_c) e^(B/kT)],

which rearranges to

n_c(n_c + N_A)/(N_D − N_A − n_c) = (N_c/2) e^(−B/kT).  (17)

When n_c is much smaller than both N_A and N_D − N_A, n_c is proportional to e^(−B/kT), and the central-cell shift multiplies it by e^(−|ΔE(1s)|/kT). For N_D = 10¹⁷ cm⁻³ and N_A = 10¹⁶ cm⁻³ at 40 K, where kT = 3.45 meV, this factor is 0.722. Solving (17) in full takes n_c from 1.80×10¹⁴ to 1.30×10¹⁴ cm⁻³, a ratio of 0.726. At 300 K the same shift lowers n_c by 0.7 per cent, because kT = 25.9 meV and most donors are ionized. Excited donor levels, left out of (17), matter more at that temperature: including the n = 2 shell reduces the change to 0.4 per cent. The absolute densities are those of isolated donors. At these concentrations the Coulomb energy of a neighbouring ion is about 6 meV, and the mean-volume radius per donor, 13 nm, is smaller than the 2s orbit. Lowering B by 6.3 meV raises the 40 K density about sixfold but moves the ratio only to 0.74.

For a GaN power device the mass, dielectric constant and gap used here are roughly typical, whereas the core parameters are free choices. Such devices break the assumption of an isolated donor in a weak field. The field scale Ry*/(ea*) is about 103 kV/cm, and the 1s level is lost well below it: the classical threshold is 13 kV/cm, and at 21 kV/cm the level width, about 0.9 meV, is already comparable to the shift. A blocking junction works at fields of order 1 MV/cm; there the bound levels of this model do not survive, and their shifts have no bearing on the space charge. In contact layers doped above the rough Mott density (0.25/a*)³ ≈ 8×10¹⁷ cm⁻³, isolated levels are also lost. The shift (3) thus matters for lightly doped, nearly field-free material at low temperature. In a host with several equivalent valleys, such as silicon carbide, the core also couples the valleys, and (3) must be replaced by a matrix in the valley index. The numerical output below lists the values of the worked example, apart from the figures quoted in stating its limits.

Computed values

```
mass 0.20 m_e; static dielectric constant 10.0
core depth 1.00 eV; radius 0.25 nm
effective Bohr radius 2.646 nm
effective Rydberg 27.21 meV
contact strength W 0.06545 eV nm^3
core radius / Bohr radius 0.0945
kappa squared 0.3281
small-core strength factor 1.1513
s shifts in meV: contact, finite first order, exact, n^3*exact
1s -1.1247 -0.9768 -1.1911 -1.1911
2s -0.1406 -0.1219 -0.1460 -1.1682
3s -0.0417 -0.0361 -0.0430 -1.1613
4s -0.0176 -0.0152 -0.0181 -1.1580
2p exact shift -5.999e-05 meV
3d exact shift -7.501e-10 meV
1s binding with contact shift 28.34 meV
1s-2p energy without shift 20.41 meV
1s-2p energy with contact shift 21.53 meV
2s-2p contact splitting 0.1406 meV
off-centre core, n=2 levels / lowest: 1.0e-04 1.0e-04 1.0e-04
band gap for nonparabolic estimate 3.4 eV
nonparabolic shift 1s -1.089 meV
nonparabolic shift 2s -0.177 meV
nonparabolic shift 2p -0.032 meV
high-frequency dielectric constant 5.0
phonon energy 90 meV
polaron coupling 0.550
1s binding change from polaron mass 2.49 meV
assumed mass anisotropy 10 percent
2p splitting from anisotropy 0.272 meV
donors 1.0e+17; acceptors 1.0e+16 cm^-3
ionized centres 2.0e+16 cm^-3
typical field of ionized centres 2.757 kV/cm
2s-2p electric coupling in that field 2.188 meV
field for strong 2s-2p mixing 0.0886 kV/cm
ionized density giving that field 1.15e+14 cm^-3
field scale for ionization 102.8 kV/cm
rough Mott density 8.44e+17 cm^-3
40 K: thermal energy 3.45 meV
40 K: carriers without shift 1.797e+14 cm^-3
40 K: carriers with shift 1.304e+14 cm^-3
40 K: carrier ratio 0.7255
300 K: thermal energy 25.85 meV
300 K: carriers without shift 7.409e+16 cm^-3
300 K: carriers with shift 7.360e+16 cm^-3
300 K: carrier ratio 0.9933
40 K: Boltzmann factor of the shift 0.7216
```
